Two-band imaginary wave vector in the gap: the Δ1 branch of an MgO barrier

STATEMENT

A crystal has a valence edge and a conduction edge at Γ, separated by the gap Eg. Let e be the energy measured upward from the valence edge, so that the conduction edge lies at e = Eg. Two states of Δ1 symmetry, one at each edge, are coupled by the k·p term of strength P, an energy times a length. For 0 < e < Eg the envelope that decays towards +z varies as exp(−κz), with κ > 0 and

ħ²κ²/(2m*) = e(1 − e/Eg),   m* = ħ²Eg/(2P²).   (1)

Here m* is the effective mass at the conduction edge. The decay constant vanishes at both edges and is largest at midgap:

κ_max = √(m*Eg/2)/ħ = Eg/(2P)   at e = Eg/2.   (2)

The point k = iκ_max is a branch point of the energy as a function of complex k. There the conduction band and the valence band join.

MODEL AND CONVENTIONS

The z axis is [001], the line Δ of a rock-salt crystal, and the in-plane wave vector is zero. Spin-orbit coupling is left out. The conduction-edge state S is real and s-like. The valence-edge states X, Y and Z are real and p-like. S and Z are unchanged by the fourfold rotations about z and by the reflections in the mirror planes that contain z, so both belong to Δ1.

For k along z the k·p term is (ħk/m₀)p_z, with m₀ the free-electron mass and p_z = −iħ∂/∂z. All its matrix elements between states of equal parity vanish, which removes the diagonal elements and those among X, Y and Z. The reflection x → −x makes ⟨S|p_z|X⟩ vanish, and y → −y does the same for Y. What remains is ⟨S|p_z|Z⟩. It is purely imaginary because S and Z are real. With the sign of Z suitably chosen,

(ħ/m₀)⟨S|p_z|Z⟩ = iP,   P > 0.

The model drops the free-electron term ħ²k²/(2m₀) on the diagonal and the coupling to all other bands. In the order (S, Z) the Hamiltonian is then

H(k) = [[Eg, iPk], [−iPk, 0]].   (3)

For a wave function F_c(z)S + F_v(z)Z, the envelopes F_c and F_v obey the equations obtained from (3) by k → −i d/dz. Since iPk becomes P d/dz, they are

Eg F_c + P F_v′ = e F_c,   −P F_c′ = e F_v,   (4)

where the prime is d/dz.

FIRST DERIVATION: SECULAR EQUATION AND COMPLEX k

Step 1. Dispersion relation. A solution of (4) proportional to exp(ikz), with constant amplitudes, exists when det[H(k) − e] = 0. The product of the off-diagonal elements is (iPk)(−iPk) = P²k², so

−e(Eg − e) − P²k² = 0,   that is,   P²k² = e(e − Eg).   (5)

Step 2. Effective mass. For real k, equation (5) has the two roots

e = Eg/2 ± √(Eg²/4 + P²k²).   (6)

The upper root is the conduction band. Its expansion at small k is

e = Eg + P²k²/Eg + terms of order k⁴.

Comparison with Eg + ħ²k²/(2m*) gives m* = ħ²Eg/(2P²). With the energy E = e − Eg counted from the conduction edge, (5) divided by Eg becomes

E(1 + E/Eg) = ħ²k²/(2m*).   (7)

Step 3. Energies in the gap. For 0 < e < Eg the right side of (5) is negative, so k is imaginary. Writing k = iκ turns exp(ikz) into exp(−κz), and (5) into

P²κ² = e(Eg − e).   (8)

Division by Eg and use of P²/Eg = ħ²/(2m*) give (1).

Step 4. Maximum. From (8),

d(κ²)/de = (Eg − 2e)/P²,   d²(κ²)/de² = −2/P².

The first derivative vanishes at e = Eg/2 and the second is negative, so this is the maximum. There P²κ² = Eg²/4, hence κ_max = Eg/(2P). Inserting P = ħ√(Eg/(2m*)) gives κ_max = √(m*Eg/2)/ħ, which completes (2).

Step 5. Branch point. Equation (6) can be written

e = Eg/2 ± P√(κ_max² + k²).

The square root vanishes at k = ±iκ_max. A small circuit in the complex k plane around either point reverses the sign of the root, and so leads from one band to the other. The two bands are the two sheets of one function.

SECOND DERIVATION: A FIRST INTEGRAL OF THE ENVELOPE EQUATIONS

This route works with real functions of z. It uses neither a dispersion relation nor a trial exponential.

Step 1. First integral. Equations (4), solved for the derivatives, read

F_c′ = −(e/P)F_v,   F_v′ = −((Eg − e)/P)F_c.   (9)

Their coefficients are real, so real solutions can be considered. Define

C = (Eg − e)F_c² − eF_v².

Its derivative is

C′ = 2(Eg − e)F_cF_c′ − 2eF_vF_v′
= −2e(Eg − e)F_cF_v/P + 2e(Eg − e)F_cF_v/P = 0.

Thus C has the same value at every z.

Step 2. Decay fixes C. Let the barrier fill z > 0 and let both envelopes tend to zero as z → ∞. Then C tends to zero. Being constant, it is zero everywhere in the barrier:

(Eg − e)F_c² = eF_v².   (10)

For e < 0 or e > Eg, the coefficients Eg − e and −e in C have the same sign. C = 0 then forces F_c = F_v = 0, so no decaying solution exists at those energies.

Step 3. Mixing angle. For 0 < e < Eg define θ between 0 and π/2 by sin²θ = e/Eg. Then Eg − e = Eg cos²θ, and (10) gives F_v/F_c = ±cosθ/sinθ. The sign cannot change along z: a change would need a point where both envelopes vanish, and (9) would then make them vanish throughout.

Take the upper sign and write F_c = A(z) sinθ, F_v = A(z) cosθ. The first of equations (9) becomes

A′ sinθ = −(Eg sin²θ/P) A cosθ,   so   A′ = −(Eg/P) sinθ cosθ A.

The second of equations (9) gives the same equation for A. Its solution is A(z) = A(0) exp(−κz), with

κ = (Eg/P) sinθ cosθ = (Eg/(2P)) sin 2θ.   (11)

The lower sign reverses the sign of A′/A and gives a growing solution, which the condition at infinity excludes.

Step 4. Maximum. In (11) the sine is at most 1, and it equals 1 at θ = π/4. Hence κ_max = Eg/(2P), at e = Eg sin²(π/4) = Eg/2. The two envelopes are then equal in size. At any energy in the gap, the conduction share of the density F_c² + F_v² is sin²θ = e/Eg.

Step 5. Effective mass from the decay. The one-band equation at the conduction edge is

−(ħ²/(2m*))F_c″ = (e − Eg)F_c.

Its decaying solution has ħ²κ²/(2m*) = Eg − e. The mass is therefore the limit of ħ²κ²/(2(Eg − e)) as e → Eg from below. Squaring (11) gives κ² = e(Eg − e)/P², so the limit is m* = ħ²Eg/(2P²). Substituting this mass into the squared form gives (1), and substituting it into κ_max gives the first form in (2).

WHAT EACH ROUTE ASSUMES

Both routes assume the two-state model: zero in-plane wave vector, no spin-orbit coupling, no free-electron diagonal term, no other bands, and Eg and P independent of z. They share equations (3) and (4) and differ in what they do with them.

The first route assumes solutions of the form exp(ikz) with constant amplitudes and admits complex k. It needs no boundary condition to find κ. The mass comes from the curvature of the conduction band at real k. The route yields the propagating and the evanescent branches together, and with them the branch point.

The second route assumes a barrier that extends to z → ∞ and envelopes that vanish there. The exponential form is a result. The mass comes from the decay constant just below the conduction edge. The route yields the band composition of the decaying state and the absence of decaying states outside the gap.

SHAPE OF THE BRANCH

Let δ = e − Eg/2 be the distance from midgap. Since e(Eg − e) = Eg²/4 − δ², equation (8) becomes

(κ/κ_max)² + (2δ/Eg)² = 1.   (12)

The curve κ(e) is half an ellipse, symmetric about midgap. Near the valence edge, (1) reduces to ħ²κ²/(2m*) = e. The model thus gives both edges the same magnitude of effective mass. The area of the half-ellipse is πκ_maxEg/4, so the mean of κ over the gap is (π/4)κ_max.

The one-band formula, continued down from the conduction edge, gives κ₁ = √(2m*(Eg − e))/ħ. Division of (1) by its square shows that

κ/κ₁ = √(e/Eg).   (13)

At midgap κ₁ equals √2 κ_max. At the valence edge it reaches 2κ_max, where the two-band value is zero.

NUMBERS FOR AN MgO BARRIER MODEL

The gap is the compiled value for MgO, 7.83 eV between band edges at Γ (listed by Miglio 2020). The mass is an assumed parameter, m* = 0.4 m₀. The values below therefore belong to the model.

The coupling is P = ħ√(Eg/(2m*)) = 0.864 eV nm. Equation (2) gives κ_max = 4.53 nm⁻¹ at e = 3.92 eV, and a decay length 1/κ_max = 0.221 nm. Equations (1) and (13) give the following decay constants.

e/Eg | e (eV) | κ, two bands (nm⁻¹) | κ₁, one band (nm⁻¹)
1/8 | 0.979 | 3.00 | 8.48
1/4 | 1.96 | 3.93 | 7.85
1/2 | 3.92 | 4.53 | 6.41
3/4 | 5.87 | 3.93 | 4.53
7/8 | 6.85 | 3.00 | 3.21

By (12), a state 1 eV away from midgap has κ = 0.967 κ_max.

Between two planes a distance L apart, the density F_c² + F_v² of the decaying solution falls by the factor exp(−2κL). For L = 1 nm at midgap this is 1.15 × 10⁻⁴. With κ₁ in place of κ it would be 2.70 × 10⁻⁶, which is smaller.

EXTENSION TO A SLOWLY VARYING POTENTIAL

Let a potential energy U(z) shift both band edges equally, and let ε(z) = e − U(z) stay strictly inside the gap. Equations (9) hold with e replaced by ε. The ratio r = F_v/F_c then obeys

r′ = [εr² − (Eg − ε)]/P.   (14)

Let U vary on a length ℓ, so that each derivative of U brings a factor 1/ℓ, and expand r in powers of 1/ℓ. At order zero the bracket vanishes. The decaying branch has r₀ = √((Eg − ε)/ε), and εr₀/P is the local decay constant κ(ε) given by (8).

At first order put r = r₀(1 + η). The bracket divided by P becomes 2κr₀η, and the left side becomes r₀′. With ε′ = −U′,

r₀′/r₀ = U′Eg/(2ε(Eg − ε)),   so   η = U′Eg/(4κε(Eg − ε)).   (15)

The logarithmic derivatives of the envelopes follow from (9):

F_c′/F_c = −κ(1 + η),   F_v′/F_v = −κ(1 − η).

Their sum is −2κ: the first-order corrections cancel in the product F_cF_v. With the logarithmic derivative taken to this order,

F_cF_v(z₂) = F_cF_v(z₁) exp(−2∫κ(e − U(z))dz),   (16)

with the integral from z₁ to z₂. The imaginary wave vector of the uniform crystal thus serves as a local decay constant.

At midgap (15) becomes η = U′/(κ_maxEg), the change of U over one decay length divided by the gap. For an assumed slope U′ = 0.5 eV/nm in the MgO model, η = 0.0141. As ε approaches either band edge at fixed nonzero U′, the denominator of (15) tends to zero and η grows without bound. The expansion therefore requires energies at which |η| is small compared with 1.